**Equilibrium conversion of gallium monochloride at fixed volume**

The program treats 3 GaCl(g) ⇌ 2 Ga(l) + GaCl₃(g), starting from pure GaCl at pressure \(P_0\). The converted fraction \(x\) obeys \(x/(1-x)^3=3KP_0^2\), where \(K=p(\mathrm{GaCl_3})/p(\mathrm{GaCl})^3\). It asserts that the closed solution and its sensitivities agree with direct minimization of the Helmholtz energy, and it confirms the root \(x=1/2\) by symbolic factoring. Separate minimizations check the results for fixed total pressure, dimerization and gas imperfection, and a maximization of entropy checks the insulated vessel. For \(P_0=0.30\) bar and \(K=14.8\) bar⁻², the output gives \(x=0.49987\), with a range of 0.4952 to 0.5044 from the rounding of the data. The conversion is about 0.62 at fixed total pressure and about 0.05 in an insulated vessel whose walls have no heat capacity. Real walls take up much of the heat and can bring the conversion close to the fixed-temperature value. The insulated case and the other error estimates rest on rough or assumed material parameters, which the program prints.

## Program and output

```python
"""
Result under test: for 3 GaCl(g) <-> 2 Ga(l) + GaCl3(g) at fixed volume and
temperature, starting from pure GaCl at pressure P0, the converted fraction x
obeys x/(1-x)**3 = 3*K*P0**2. It is one half when K*P0**2 = 4/3, hence one half
within data rounding for P0 = 0.30 bar and K = 14.8 bar^-2.
Symbols: K = p(GaCl3)/p(GaCl)**3; x = fraction of initial GaCl consumed;
kappa = 3*K*P0**2. Energies in the minimizations are per initial mole of GaCl
and in units of R*T; pressures in logarithms are in bar.
"""
import numpy as np
import sympy as sp
from scipy.constants import R, bar
from scipy.optimize import brentq, minimize_scalar

P0 = 0.30
K = 14.8
# Rough typical or assumed values, used only for setting and error estimates
T0 = 730.0             # K
dH = -220e3            # J per mol GaCl3 formed
K_dimer = 0.1          # bar^-1, 2 GaCl3 <-> Ga2Cl6
B_virial = -1.0e-3     # m^3/mol, common to all gas pairs
surface_tension = 0.7  # N/m, liquid gallium
V_liquid = 12e-6       # m^3/mol, liquid gallium
radius = 100e-9        # m, droplet
M_Ga = 69.7            # g/mol
C_heat = 35.0          # J/(K mol initial GaCl), constant volume


def closed_conversion(K_value, start=P0):
    s = np.sqrt(9 * K_value * start**2)
    return 1 - 2 / s * np.sinh(np.arcsinh(1.5 * s) / 3)


def minimum(function, low=1e-9, high=1 - 1e-9):
    result = minimize_scalar(function, bounds=(low, high), method="bounded",
                             options={"xatol": 1e-11, "maxiter": 500})
    assert result.success
    return result.x


def helmholtz(x, K_value=K, start=P0, beta=0.0):
    """Ideal mixing plus pair term; beta = B/(RT) in 1/bar."""
    n1, n3 = 1 - x, x / 3
    ideal = (n1 * (np.log(start * n1) - 1)
             + n3 * (np.log(start * n3) - 1 - np.log(K_value)))
    return ideal + beta * start * (n1 + n3)**2


# Fixed volume: free-energy minimum against the closed solution
x = closed_conversion(K)
x_min = minimum(helmholtz)
assert abs(x - x_min) < 1e-6
for K_try, P_try in [(0.5, 0.2), (14.8, 1.0), (300.0, 0.7)]:
    direct = minimum(lambda z: helmholtz(z, K_try, P_try))
    assert abs(direct - closed_conversion(K_try, P_try)) < 1e-6

# Exact half: factorization, unique real root, and free-energy minimum
y = sp.symbols("y")
assert sp.expand(sp.factor(4*y**3 + y - 1) - (2*y - 1)*(2*y**2 + y + 1)) == 0
assert sp.real_roots(4*y**3 + y - 1) == [sp.Rational(1, 2)]
K_half = 4 / (3 * P0**2)
assert abs(minimum(lambda z: helmholtz(z, K_half)) - 0.5) < 1e-6

# Sensitivity to K and P0 from displaced free-energy minima
h = 0.01
slope_K = x * (1 - x) / (1 + 2 * x)
slope_num = (minimum(lambda z: helmholtz(z, K*np.exp(h)))
             - minimum(lambda z: helmholtz(z, K*np.exp(-h)))) / (2*h)
slope_P = (minimum(lambda z: helmholtz(z, K, P0*np.exp(h)))
           - minimum(lambda z: helmholtz(z, K, P0*np.exp(-h)))) / (2*h)
assert abs(slope_num - slope_K) < 2e-5
assert abs(slope_P - 2 * slope_K) < 5e-5
x_low = closed_conversion(14.75, 0.295)
x_high = closed_conversion(14.85, 0.305)
assert x_low < 0.5 < x_high

# Fixed total pressure: Gibbs minimum against mass action
def gibbs(z):
    n1, n3 = 1 - z, z / 3
    n = n1 + n3
    return (n1 * np.log(P0*n1/n)
            + n3 * (np.log(P0*n3/n) - np.log(K)))


x_pressure = brentq(lambda z: (z/3)*(1 - 2*z/3)**2
                    - K*P0**2*(1 - z)**3, 0, 1)
assert abs(minimum(gibbs) - x_pressure) < 1e-6
assert x_pressure > x

# Furnace temperature error; vessel filled to P0 at each temperature
def K_at(T):
    return K * np.exp(-dH / R * (1/T - 1/T0))


x_cool, x_hot = closed_conversion(K_at(T0-10)), closed_conversion(K_at(T0+10))

# Dimerization: chlorine balance against a nested free-energy minimum
p1_dimer = brentq(lambda p: p + 3*K*p**3 + 6*K_dimer*(K*p**3)**2 - P0, 0, P0)
x_dimer = 1 - p1_dimer / P0


def dimer_energy(z):
    def energy(w):
        n1, n3, n6 = 1 - z, z*(1 - w)/3, z*w/6
        return (n1*(np.log(P0*n1) - 1)
                + n3*(np.log(P0*n3) - 1 - np.log(K))
                + n6*(np.log(P0*n6) - 1 - 2*np.log(K) - np.log(K_dimer)))
    return energy(minimum(energy))


assert abs(minimum(dimer_energy, 0.01, 0.99) - x_dimer) < 1e-5

# Gas imperfection: fugacity equation against free-energy minimum
beta = B_virial / (R * T0) * bar
q0 = brentq(lambda q: q + beta*q**2 - P0, 0, 2*P0)
x_virial = brentq(lambda z: np.log(q0*z/3) - 3*np.log(q0*(1 - z))
                  - np.log(K) - 4*beta*q0*(1 - 2*z/3), 1e-9, 1 - 1e-9)
assert abs(minimum(lambda z: helmholtz(z, K, q0, beta)) - x_virial) < 1e-6

# Small droplets raise the gallium activity, which enters squared
activity = np.exp(2 * surface_tension * V_liquid / (radius * R * T0))
x_droplet = closed_conversion(K / activity**2)

# Insulated vessel, walls without heat capacity: equilibrium equation
# against maximum entropy
dU = dH + 2 * R * T0


def T_insulated(z):
    return T0 - dU * z / (3 * C_heat)


x_insulated = brentq(lambda z: np.log(z) - 3*np.log(1 - z)
                     - np.log(3*K*P0**2)
                     + dU/R*(1/T_insulated(z) - 1/T0), 1e-9, 1 - 1e-9)


def minus_entropy(z):
    return (helmholtz(z) - dU*z/(3*R*T0)
            - C_heat/R*np.log(T_insulated(z)/T0))


assert abs(minimum(minus_entropy) - x_insulated) < 1e-6
shifts = [x_cool-x, x_hot-x, x_dimer-x, x_virial-x, x_droplet-x]
assert abs(x_insulated - x) > max(abs(s) for s in shifts)

# Amount of liquid formed
Ga_density = 2*x/3 * P0*bar/(R*T0)
liquid_fraction = Ga_density * V_liquid
assert liquid_fraction < 1e-4

print(f"initial GaCl pressure            {P0:.2f} bar")
print(f"equilibrium constant K           {K:.1f} bar^-2")
print(f"kappa = 3 K P0^2                 {3*K*P0**2:.4f}")
print(f"K for exactly one half           {K_half:.4f} bar^-2")
print(f"conversion, closed solution      {x:.5f}")
print(f"conversion, energy minimum       {x_min:.5f}")
print(f"GaCl pressure at equilibrium     {P0*(1-x):.4f} bar")
print(f"GaCl3 pressure at equilibrium    {P0*x/3:.4f} bar")
print(f"total pressure at equilibrium    {P0*(1-2*x/3):.4f} bar")
print(f"total pressure at equilibrium    {P0*(1-2*x/3)*bar/101325*760:.1f} Torr")
print(f"dx/dlnK                          {slope_K:.4f}")
print(f"dx/dlnP0, numerical              {slope_P:.4f}")
print(f"lowest x within data rounding    {x_low:.4f}")
print(f"highest x within data rounding   {x_high:.4f}")
print(f"x at fixed total pressure        {x_pressure:.4f}")
print("Rough or assumed parameters:")
print(f"temperature                      {T0:.0f} K")
print(f"reaction enthalpy                {dH/1000:.0f} kJ/mol GaCl3")
print(f"reaction energy dU               {dU/1000:.1f} kJ/mol GaCl3")
print(f"dimerization constant            {K_dimer:.1f} bar^-1")
print(f"second virial coefficient        {B_virial*1e6:.0f} cm3/mol")
print(f"surface tension                  {surface_tension:.1f} N/m")
print(f"liquid molar volume              {V_liquid*1e6:.0f} cm3/mol")
print(f"droplet radius                   {radius*1e9:.0f} nm")
print(f"heat capacity per initial mole   {C_heat:.0f} J/(mol K)")
print(f"molar mass of gallium            {M_Ga:.1f} g/mol")
print("Consequences:")
print(f"liquid gallium per litre         {Ga_density*M_Ga:.1f} mg")
print(f"liquid volume fraction           {liquid_fraction:.1e}")
print(f"K at 10 K lower                  {K_at(T0-10):.2f} bar^-2")
print(f"K at 10 K higher                 {K_at(T0+10):.2f} bar^-2")
print(f"x at 10 K lower                  {x_cool:.4f}")
print(f"x at 10 K higher                 {x_hot:.4f}")
print(f"x with dimer                     {x_dimer:.4f}")
print(f"x with gas imperfection          {x_virial:.4f}")
print(f"gallium activity in droplet      {activity:.4f}")
print(f"x with droplets                  {x_droplet:.4f}")
print(f"x in insulated vessel            {x_insulated:.4f}")
print(f"final T in insulated vessel      {T_insulated(x_insulated):.0f} K")
print("all assertions hold")
```

Running it gives:

```
initial GaCl pressure            0.30 bar
equilibrium constant K           14.8 bar^-2
kappa = 3 K P0^2                 3.9960
K for exactly one half           14.8148 bar^-2
conversion, closed solution      0.49987
conversion, energy minimum       0.49987
GaCl pressure at equilibrium     0.1500 bar
GaCl3 pressure at equilibrium    0.0500 bar
total pressure at equilibrium    0.2000 bar
total pressure at equilibrium    150.0 Torr
dx/dlnK                          0.1250
dx/dlnP0, numerical              0.2500
lowest x within data rounding    0.4952
highest x within data rounding   0.5044
x at fixed total pressure        0.6237
Rough or assumed parameters:
temperature                      730 K
reaction enthalpy                -220 kJ/mol GaCl3
reaction energy dU               -207.9 kJ/mol GaCl3
dimerization constant            0.1 bar^-1
second virial coefficient        -1000 cm3/mol
surface tension                  0.7 N/m
liquid molar volume              12 cm3/mol
droplet radius                   100 nm
heat capacity per initial mole   35 J/(mol K)
molar mass of gallium            69.7 g/mol
Consequences:
liquid gallium per litre         114.8 mg
liquid volume fraction           2.0e-05
K at 10 K lower                  24.48 bar^-2
K at 10 K higher                 9.07 bar^-2
x at 10 K lower                  0.5606
x at 10 K higher                 0.4370
x with dimer                     0.5011
x with gas imperfection          0.4995
gallium activity in droplet      1.0281
x with droplets                  0.4929
x in insulated vessel            0.0515
final T in insulated vessel      832 K
all assertions hold
```
